**Direct logarithmic growth from electron tunnelling**

The program tests the law $X=X_0+\ln(1+t/\tau)/(2\kappa)$ with $\tau=1/(2\kappa v_0)$, where $X$ is the film thickness, $X_0$ and $v_0$ are its initial thickness and growth rate, and $\kappa$ is the mean electron decay constant. It asserts that numerical integration of the exponential rate agrees with this law, including its early and late limits. It also solves the Schrödinger equation for rectangular and tilted barriers and asserts that, at fixed voltage, the decay is $2\kappa$ within 0.5 per cent. A coupled ion–electron model starts more slowly but reaches the same thickness after one year, 2.522 nm for the chosen parameters. The initial rate is one of these and is not calculated from the barrier, so the thicknesses and times do not predict the growth of a real oxide with this barrier. For electrons of one total energy, summing over transverse wavevectors gives a prefactor close to $1/X$, so the pure logarithm is then an approximation. With a $1/X$ prefactor the thickness after one year is 2.45 nm, and the late slope agrees with the derived correction. A parallel leakage path is not included in the program.

## Numerical check

```python
"""Direct logarithmic growth of an oxide film limited by electron tunnelling.

Result under test: dX/dt = v0 exp(-2 kappa (X - X0)) gives
    X(t) = X0 + ln(1 + t/tau) / (2 kappa),   tau = 1 / (2 kappa v0).
X: film thickness (nm), X0: its initial value, v0: initial rate (nm/s),
kappa: mean decay constant (1/nm) of the electron wave in the film.
The barrier falls linearly from W0 at the metal to W0 - U at the surface (eV).
The tests also examine the exponential rate itself: the Schroedinger equation,
the coupling to ion flow, and the slowly varying prefactor.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

# Wavevector in 1/nm of a free electron with energy 1 eV
C = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
W0, U_ION = 1.5, 0.5            # barrier at metal, drop at ionic balance (eV)
E_KIN = 5.0                     # kinetic energy in both outer regions (eV)
X0, V0 = 1.0, 0.1               # nm, nm/s
Z, OMEGA = 2, 0.02              # electrons and oxide volume (nm^3) per cation
B_ION = 0.1                     # ionic coefficient, nm^2/(s eV)
YEAR = const.year


def mean_kappa(w_metal, drop):
    a, b = np.sqrt(w_metal), np.sqrt(w_metal - drop)
    return C * (2 / 3) * (a * a + a * b + b * b) / (a + b)


def transmission(x_film, drop):
    """Integrate the Schroedinger equation from the surface to the metal."""
    k = C * np.sqrt(E_KIN)

    def rhs(x, y):
        return [y[1], C**2 * (W0 - drop * x / x_film) * y[0]]

    sol = solve_ivp(rhs, (x_film, 0), np.array([1, 1j * k], dtype=complex),
                    method="DOP853", rtol=1e-10, atol=1e-10)
    psi, dpsi = sol.y[:, -1]
    incident = (psi + dpsi / (1j * k)) / 2
    return 1 / abs(incident)**2


def grow(rate, start, times):
    """Integrate dX/dt = rate(X), using s = ln(1 + t/second) as variable."""
    s = np.log1p(np.asarray(times, dtype=float))
    sol = solve_ivp(lambda u, y: [rate(y[0]) * np.exp(u)], (0, s[-1]),
                    [start], method="DOP853", t_eval=s,
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[0]


kappa = mean_kappa(W0, U_ION)
tau = 1 / (2 * kappa * V0)


def log_law(t):
    return X0 + np.log1p(np.asarray(t) / tau) / (2 * kappa)


def pure_rate(x):
    return V0 * np.exp(-2 * kappa * (x - X0))


# Rectangular barrier: matched-wave formula and its thick-film limit
k_out, k_rect = C * np.sqrt(E_KIN), C * np.sqrt(W0)
match = (k_out**2 + k_rect**2)**2 / (4 * k_out**2 * k_rect**2)


def thick_limit(x):
    return 4 / match * np.exp(-2 * k_rect * x)


for x in (0.1, 0.5, 1.0):
    exact = 1 / (1 + match * np.sinh(k_rect * x)**2)
    assert abs(transmission(x, 0.0) / exact - 1) < 1e-6
t_one = transmission(1.0, 0.0)
assert abs(thick_limit(1.0) / t_one - 1) < 1e-4
thin_ratio = thick_limit(0.1) / transmission(0.1, 0.0)
assert abs(thin_ratio - 1) > 0.1

# Tilted barrier at fixed drop: decay constant 2 kappa (semiclassical, 0.5 %)
decay_drop = np.log(transmission(2.0, U_ION) / transmission(3.0, U_ION))
assert abs(decay_drop / (2 * kappa) - 1) < 0.005
# At fixed field the local decay constant is set by the barrier at the exit
field = 0.25
decay_field = np.log(transmission(1.9, field * 1.9)
                     / transmission(2.1, field * 2.1)) / 0.2
exit_decay = 2 * C * np.sqrt(W0 - field * 2.0)
assert abs(decay_field / exit_decay - 1) < 0.015

# Growth law against direct integration of the rate equation
times = np.array([1.0, 60.0, 3600.0, 86400.0, 1e6, 1e7, YEAR])
x_num = grow(pure_rate, X0, times)
assert np.max(np.abs(x_num - log_law(times))) < 1e-7
decade = np.log(10) / (2 * kappa)
assert abs((x_num[5] - x_num[4]) - decade) < 1e-6
t_early = tau / 100
x_early = grow(pure_rate, X0, [t_early])[0]
assert abs((x_early - X0) / (V0 * t_early) - 1) < 0.01


def time_to_reach(x):
    return tau * np.expm1(2 * kappa * (x - X0))


for x in (2.0, 3.0):
    t_quad = quad(lambda y: 1 / pure_rate(y), X0, x, epsrel=1e-10)[0]
    assert abs(t_quad / time_to_reach(x) - 1) < 1e-7

# Same prefactor, thicker start: the late thickness is the same
x_other = grow(pure_rate, 1.2, times)
assert abs(x_other[-1] - x_num[-1]) < 1e-6

# Growth with the full numerical transmission in place of the exponential
grid = np.linspace(0.98, 2.8, 40)
log_t = CubicSpline(grid, [np.log(transmission(x, U_ION)) for x in grid])
x_wave = grow(lambda x: V0 * np.exp(log_t(x) - log_t(X0)), X0, times)
assert np.max(np.abs(x_wave - log_law(times))) < 0.01


# Ion flow coupled to tunnelling: the drop U follows from zero net current
def tunnel_rate(x, drop):
    return V0 * np.exp(2 * kappa * X0 - 2 * mean_kappa(W0, drop) * x)


def balanced_drop(x):
    return brentq(lambda u: B_ION * (U_ION - u) / x - tunnel_rate(x, u),
                  -1.0, U_ION, xtol=1e-14)


x_pair = grow(lambda x: tunnel_rate(x, balanced_drop(x)), X0, times)
gap_1, gap_2 = (U_ION - balanced_drop(x) for x in (1.0, 2.0))
assert gap_1 > 0.1 and gap_2 < 1e-3
assert abs(x_pair[-1] - x_num[-1]) < 1e-4


# Sum over transverse wavevectors at one total energy: prefactor close to 1/X
def transverse_sum(x, drop):
    base = mean_kappa(W0, drop)
    return quad(lambda q: q * np.exp(
        -2 * x * (mean_kappa(W0 + (q / C)**2, drop) - base)), 0, 25)[0]


for x in (1.0, 2.0):
    closed = k_rect / (2 * x) + 1 / (4 * x * x)
    assert abs(transverse_sum(x, 0.0) / closed - 1) < 1e-6
power = np.log(transverse_sum(3.0, U_ION)
               / transverse_sum(2.0, U_ION)) / np.log(1.5)
assert abs(power + 1) < 0.06


# Growth with a 1/X prefactor: late slope in ln t
def pre_rate(x):
    return pure_rate(x) * X0 / x


x_pre = grow(pre_rate, X0, times)
slope_num = YEAR * pre_rate(x_pre[-1])
slope_formula = (1 - 1 / (2 * kappa * x_pre[-1])) / (2 * kappa)
assert abs(slope_num / slope_formula - 1) < 1e-5

to_current = Z / OMEGA * 1e18 * const.e      # nm/s to A/m^2
rate_year = V0 / (1 + YEAR / tau)
assert abs(rate_year / pure_rate(x_num[-1]) - 1) < 1e-5

print(f"Barrier at metal W0: {W0:.2f} eV")
print(f"Drop at ionic balance U_i: {U_ION:.2f} eV")
print(f"Kinetic energy in outer regions: {E_KIN:.1f} eV")
print(f"Initial thickness X0: {X0:.2f} nm")
print(f"Initial rate v0: {V0:.2f} nm/s")
print(f"Electrons per cation z: {Z}")
print(f"Oxide volume per cation: {OMEGA:.3f} nm^3")
print(f"Wavevector at 1 eV: {C:.4f} 1/nm")
print(f"Mean decay constant kappa: {kappa:.4f} 1/nm")
print(f"2 kappa: {2 * kappa:.4f} 1/nm")
print(f"Length 1/(2 kappa): {1 / (2 * kappa):.5f} nm")
print(f"Time constant tau: {tau:.4f} s")
print(f"Growth per decade of time: {decade:.4f} nm")
print(f"Rectangular barrier, T at 1 nm: {t_one:.4e}")
print(f"Thick-film formula / exact T at 0.1 nm: {thin_ratio:.3f}")
print(f"Decay constant, wave equation, fixed drop: {decay_drop:.4f} 1/nm")
print(f"Fixed field chosen for comparison: {field:.2f} eV/nm")
print(f"Decay constant at 2 nm, fixed field: {decay_field:.4f} 1/nm")
print(f"Exit-barrier formula, fixed field: {exit_decay:.4f} 1/nm")
names = ["1 s", "1 min", "1 h", "1 day", "1e6 s", "1e7 s", "1 year"]
for name, x in zip(names, log_law(times)):
    print(f"Thickness by log law after {name}: {x:.4f} nm")
print(f"One year (365 days): {YEAR:.4e} s")
print(f"Largest gap, rate integration vs law: "
      f"{np.max(np.abs(x_num - log_law(times))):.1e} nm")
print(f"Time to reach 2 nm: {time_to_reach(2.0):.4e} s")
print(f"Time to reach 3 nm: {time_to_reach(3.0):.4e} s")
print(f"Time to reach 3 nm: {time_to_reach(3.0) / YEAR:.1f} years")
print(f"Rate after 1 year: {rate_year:.4e} nm/s")
print(f"Electron current density at start: {V0 * to_current:.4f} A/m^2")
print(f"Electron current density at 1 year: {rate_year * to_current:.4e} A/m^2")
print(f"Start at 1.2 nm, same A, after 1 year: {x_other[-1]:.4f} nm")
print(f"Wave-equation growth after 1 year: {x_wave[-1]:.4f} nm")
print(f"Ionic coefficient B: {B_ION:.2f} nm^2/(s eV)")
print(f"Coupled model, U_i - U at 1 nm: {gap_1:.4f} eV")
print(f"Coupled model, U_i - U at 2 nm: {gap_2:.3e} eV")
print(f"Coupled model, thickness after 1 s: {x_pair[0]:.4f} nm")
print(f"Coupled model, thickness after 1 year: {x_pair[-1]:.4f} nm")
print(f"Power of X in prefactor, 2 to 3 nm: {power:.3f}")
print(f"1/X prefactor, thickness after 1 year: {x_pre[-1]:.4f} nm")
print(f"1/X prefactor, dX/d ln t at 1 year: {slope_num:.5f} nm")
print("all tests passed")
```

Output:

```
Barrier at metal W0: 1.50 eV
Drop at ionic balance U_i: 0.50 eV
Kinetic energy in outer regions: 5.0 eV
Initial thickness X0: 1.00 nm
Initial rate v0: 0.10 nm/s
Electrons per cation z: 2
Oxide volume per cation: 0.020 nm^3
Wavevector at 1 eV: 5.1232 1/nm
Mean decay constant kappa: 5.7183 1/nm
2 kappa: 11.4365 1/nm
Length 1/(2 kappa): 0.08744 nm
Time constant tau: 0.8744 s
Growth per decade of time: 0.2013 nm
Rectangular barrier, T at 1 nm: 1.0077e-05
Thick-film formula / exact T at 0.1 nm: 1.321
Decay constant, wave equation, fixed drop: 11.4375 1/nm
Fixed field chosen for comparison: 0.25 eV/nm
Decay constant at 2 nm, fixed field: 10.3265 1/nm
Exit-barrier formula, fixed field: 10.2463 1/nm
Thickness by log law after 1 s: 1.0667 nm
Thickness by log law after 1 min: 1.3710 nm
Thickness by log law after 1 h: 1.7278 nm
Thickness by log law after 1 day: 2.0056 nm
Thickness by log law after 1e6 s: 2.2198 nm
Thickness by log law after 1e7 s: 2.4211 nm
Thickness by log law after 1 year: 2.5215 nm
One year (365 days): 3.1536e+07 s
Largest gap, rate integration vs law: 2.8e-11 nm
Time to reach 2 nm: 8.1006e+04 s
Time to reach 3 nm: 7.5047e+09 s
Time to reach 3 nm: 238.0 years
Rate after 1 year: 2.7727e-09 nm/s
Electron current density at start: 1.6022 A/m^2
Electron current density at 1 year: 4.4423e-08 A/m^2
Start at 1.2 nm, same A, after 1 year: 2.5215 nm
Wave-equation growth after 1 year: 2.5212 nm
Ionic coefficient B: 0.10 nm^2/(s eV)
Coupled model, U_i - U at 1 nm: 0.4033 eV
Coupled model, U_i - U at 2 nm: 2.159e-05 eV
Coupled model, thickness after 1 s: 1.0354 nm
Coupled model, thickness after 1 year: 2.5215 nm
Power of X in prefactor, 2 to 3 nm: -1.035
1/X prefactor, thickness after 1 year: 2.4465 nm
1/X prefactor, dX/d ln t at 1 year: 0.08431 nm
all tests passed
```
